# RPAx for stretched minimal-basis H2: the triplet instability

**Question**

I am using H2 in a minimal basis to learn the random-phase approximation with exchange (RPAx). My reference is restricted Hartree-Fock (RHF), and by RPAx I mean that the response contains the full Hartree-Fock exchange, so the frequencies are those of time-dependent Hartree-Fock. For the correlation energy I use

\[
E_c=\tfrac14\left[(\omega_S-A_S)+3(\omega_T-A_T)\right],
\]

with one singlet root \(\omega_S\) and a threefold triplet root \(\omega_T\).

Near equilibrium this works. When I stretch the bond, \(\omega_T^2\) becomes negative and my code returns "not a number" for the energy. At which bond length does this happen, and what decides it? Does the energy diverge there? And is the failure a property of RPAx as such, or of this energy formula?

**Answer**

Two orbitals are few enough to do everything by hand. I use Hartree atomic units and clamped nuclei at distance \(R\).

**Orbitals and integrals**

Let \(a\) and \(b\) be the two atomic functions, with overlap \(S\). Symmetry fixes the molecular orbitals:

\[
g=\frac{a+b}{\sqrt{2(1+S)}},\qquad u=\frac{a-b}{\sqrt{2(1-S)}} .
\]

Both electrons occupy \(g\). Write \(h_g,h_u\) for the one-electron energies and

\[
J_{gg}=(gg|gg),\quad J_{uu}=(uu|uu),\quad J=(gg|uu),\quad K=(gu|gu).
\]

Integrals with an odd number of \(u\)'s vanish by symmetry. \(K\) is the Coulomb self-repulsion of the charge distribution \(gu\), so \(K>0\).

An electron in \(g\) feels the other one, so \(\varepsilon_g=h_g+J_{gg}\). The empty orbital feels both electrons, with exchange from one of them, so \(\varepsilon_u=h_u+2J-K\). The orbital gap is \(\Delta=\varepsilon_u-\varepsilon_g\).

**The two frequencies**

With one electron per spin, the exchange term in the Hartree-Fock equation cancels the electron's own Coulomb field. Each electron therefore moves in the core field plus the Coulomb field of the other. Disturb the orbitals slightly:

\[
\varphi_\uparrow=e^{-i\varepsilon_g t}(g+z\,u),\qquad
\varphi_\downarrow=e^{-i\varepsilon_g t}(g+\eta z\,u),
\]

with a small complex \(z(t)\). For \(\eta=+1\) both spins move alike (singlet). For \(\eta=-1\) they move oppositely, which is the triplet with zero spin projection.

To first order the down-spin density is \(gg+\eta(z+z^*)\,gu\). Project the equation of motion of \(\varphi_\uparrow\) on \(u\). The density \(gg\) contributes \(Jz\), since \((ug|gg)=0\), and the density \(gu\) contributes \(\eta K(z+z^*)\):

\[
i\dot z+\varepsilon_g z=(h_u+J)z+\eta K(z+z^*).
\]

Moving \(\varepsilon_g z\) to the right gives

\[
i\dot z=Az+Bz^*,\qquad A=D+\eta K,\qquad B=\eta K,
\]
\[
D=h_u-h_g+J-J_{gg}=\Delta-J+K .
\]

The last equality follows from \(\Delta=h_u+2J-K-h_g-J_{gg}\). Thus

\[
A_S=\Delta-J+2K,\quad B_S=K;\qquad A_T=\Delta-J,\quad B_T=-K .
\]

Inserting \(z=Xe^{-i\omega t}+Y^*e^{i\omega t}\), with real \(\omega\), and comparing the two exponentials gives the usual RPA equations, \(AX+BY=\omega X\) and \(BX+AY=-\omega Y\). Their sum and difference are

\[
(A+B)(X+Y)=\omega(X-Y),\qquad (A-B)(X-Y)=\omega(X+Y),
\]

so \(\omega^2=(A-B)(A+B)\). Here \(A-B=D\) in both channels, while \(A+B=D+2\eta K\). Hence

\[
\omega_S^2=D(D+2K)=(\Delta-J+K)(\Delta-J+3K),
\]
\[
\omega_T^2=D(D-2K)=(\Delta-J+K)(\Delta-J-K).
\]

The other two triplet components have the same \(\omega_T\) and \(A_T\), because neither the Hamiltonian nor the closed-shell reference singles out a spin direction.

As long as \(D>0\), the singlet root is real. The triplet root depends on the sign of

\[
M\equiv A_T+B_T=D-2K=\Delta-J-K .
\]

It vanishes where \(\Delta=J+K\) and is imaginary where \(\Delta<J+K\).

**Numbers near equilibrium**

I use the STO-3G basis, in which each atomic function is a fixed sum of three Gaussians, so the integrals are analytic. At \(R=1.4\) bohr, in hartree,

\[
h_g=-1.2528,\; h_u=-0.4756,\; J_{gg}=0.6746,\; J=0.6636,\; K=0.1813 .
\]

Therefore

\[
D=-0.4756+1.2528+0.6636-0.6746=0.7662,
\]
\[
\omega_S=\sqrt{0.7662\,(0.7662+0.3626)}=0.930,
\]
\[
\omega_T=\sqrt{0.7662\,(0.7662-0.3626)}=0.556 .
\]

**Where the triplet root vanishes**

On a grid from 0.8 to 8.0 bohr in steps of 0.1 bohr, \(D\) stays positive and \(M\) changes sign once. Solving \(M(R)=0\) by bracketed root finding gives

\[
R^*=2.18\ \text{bohr}=1.15\ \text{Å}.
\]

There \(\Delta=0.807\) hartree, which equals \(J+K=0.600+0.207\). This length belongs to STO-3G; another basis has other integrals. Some values on both sides, in hartree except for \(R\):

| \(R\) (bohr) | \(D\) | \(M\) | \(\omega_S\) | \(\omega_T\) |
|---|---|---|---|---|
| 1.4 | 0.766 | 0.404 | 0.930 | 0.556 |
| 2.0 | 0.475 | 0.074 | 0.645 | 0.187 |
| 2.2 | 0.407 | −0.008 | 0.578 | 0.056i |
| 2.4 | 0.349 | −0.080 | 0.521 | 0.167i |
| 3.0 | 0.220 | −0.251 | 0.389 | 0.235i |
| 8.0 | 0.002 | −0.648 | 0.033 | 0.033i |

**What the zero means**

The sign of \(M\) tells whether the RHF state is a minimum. Rotate the two spin orbitals in opposite directions:

\[
\varphi_\uparrow=\cos\theta\,g+\sin\theta\,u,\qquad
\varphi_\downarrow=\cos\theta\,g-\sin\theta\,u .
\]

Their densities are \(\cos^2\theta\,gg+\sin^2\theta\,uu\pm2\sin\theta\cos\theta\,gu\). With \(x=\sin^2\theta\), the energy of this determinant is

\[
\begin{aligned}
E={}&2(1-x)h_g+2xh_u+(1-x)^2J_{gg}+x^2J_{uu}\\
&+2x(1-x)J-4x(1-x)K+1/R .
\end{aligned}
\]

The \(K\) term is negative because the two \(gu\) densities have opposite signs. Collecting powers of \(x\), the linear coefficient is

\[
2(h_u-h_g-J_{gg}+J-2K)=2(D-2K)=2M,
\]

and therefore

\[
E=E_{\rm RHF}+2Mx+Qx^2,\qquad Q=J_{gg}+J_{uu}-2J+4K .
\]

\(Q\) is positive, since \(J_{gg}+J_{uu}-2J\) is the self-repulsion of the distribution \(gg-uu\).

For \(M>0\) the minimum of this family is at \(x=0\), the RHF state. For \(M<0\) it moves to \(x=-M/Q\), provided this does not exceed 1, and the energy drops by \(M^2/Q\). The up-spin electron then leans towards one atom and the down-spin electron towards the other. So \(R^*\) is the Coulson-Fischer point, where an unrestricted (UHF) solution branches off. At 3.0 bohr, \(Q=0.955\) hartree, so \(x=0.26\) and the lowering is \(0.2505^2/0.955=0.066\) hartree.

The equation of motion tells the same story. With \(z=q+ip\), its real and imaginary parts give

\[
\dot q=(A-B)p,\qquad \dot p=-(A+B)q,\qquad\text{so}\qquad \ddot q=-\omega^2q .
\]

Here \(A+B\) acts as a stiffness and \(A-B\) as an inverse mass. A displacement released with \(p=0\) follows \(q(0)\cos\omega_Tt\) while \(M>0\). For \(M<0\) the stiffness is negative and it follows \(q(0)\cosh(|\omega_T|t)\), as long as it stays small. At 3.0 bohr it grows by a factor \(\cosh(0.2346\times6)=2.17\) in 6 atomic units of time. An imaginary root is thus a rate of departure from an unstable reference, not an excitation energy.

The molecule itself has no such instability. Diagonalising the two-electron Hamiltonian in the same two functions (full CI) gives a triplet state 0.084 hartree above the ground state at 3.0 bohr. Full CI is exact within this basis only; it omits everything a larger basis would add.

**Does the energy diverge?**

First, the prefactor \(\tfrac14\). Scale the interaction by a small \(\lambda\), so that \(A=\Delta+O(\lambda)\) and \(B=\pm\lambda K\). Then

\[
\omega-A=\sqrt{A^2-B^2}-A\approx-\frac{B^2}{2A}\approx-\frac{\lambda^2K^2}{2\Delta}
\]

for each of the four roots. One quarter of their sum, at \(\lambda=1\), is \(-K^2/(2\Delta)\). This is the second-order (MP2) energy: the doubly excited determinant couples to the reference through \(K\), with denominator \(2\Delta\). A prefactor \(\tfrac12\) would give twice that.

At 1.4 bohr, with \(A_S=0.9474\) and \(A_T=0.5849\),

\[
E_c=\tfrac14\left[(0.9299-0.9474)+3(0.5561-0.5849)\right]=-0.0260\ \text{hartree}.
\]

MP2 gives −0.0132 and full CI −0.0206 hartree. RPAx is too negative by about 26% of the full-CI correlation energy.

At \(R^*\) nothing diverges in the energy itself. There \(\omega_T=0\), and \(M=A_T-K=0\) gives \(A_T=K\), so

\[
\begin{aligned}
E_c(R^*)&=\tfrac14(\omega_S-A_S)-\tfrac34K\\
&=\tfrac14(0.5847-0.6202)-\tfrac34(0.2067)=-0.164\ \text{hartree}.
\end{aligned}
\]

This is finite, but about 3.5 times the full-CI value of −0.047 hartree. The formula has become poor before it stops being real.

What diverges is the slope. Just below \(R^*\), \(M\approx s(R^*-R)\) with \(s=-dM/dR=0.387\) hartree/bohr, obtained by finite differences. Since \(\omega_T^2=M(M+2K)\approx2KM\),

\[
\omega_T\approx\sqrt{2Ks\,(R^*-R)} .
\]

The energy contains \(\tfrac34\omega_T\), and differentiating the square root gives another factor \(-\tfrac12\):

\[
\frac{dE_c}{dR}\approx-\frac38\sqrt{\frac{2Ks}{R^*-R}} .
\]

With \(\sqrt{2Ks}=0.400\) in atomic units, this predicts −15.0 hartree/bohr at a distance of \(10^{-4}\) bohr from \(R^*\). A numerical derivative of the full formula gives −14.7. Terms that stay finite at \(R^*\), among them \(-\tfrac34\,dA_T/dR\), make up the difference. The curve therefore ends with a vertical tangent, and forces computed near \(R^*\) are useless.

Beyond \(R^*\), \(E_c\) acquires an imaginary part \(\pm\tfrac34|\omega_T|\), which is 0.176 hartree in size at 3.0 bohr. The sign depends on which square root is taken. Dropping this part yields a number, but it is a new prescription and not the value of your formula.

**Is every RPAx energy affected?**

No. The failure needs an energy expression that contains the triplet root. Another variant starts from the coupling-strength integral

\[
E_c=\tfrac12\int_0^1 d\lambda\,\mathrm{Tr}\,[V P_\lambda],\qquad
P_\lambda=(X+Y)(X+Y)^{T}-1 .
\]

Here \(V\) holds the bare Coulomb integrals between transition densities, without exchange, and \(X,Y\) are the RPAx amplitudes at interaction strength \(\lambda\), with the RHF orbitals and gap held fixed. I take this as the definition of the variant.

A triplet excitation leaves the total density unchanged to first order, so \(V\) does not see it. The normalised singlet excitation has transition density \(\sqrt2\,gu\), hence \(V=2K\). With the normalisation \(X^2-Y^2=(X+Y)(X-Y)=1\), the relation \((A-B)(X-Y)=\omega(X+Y)\) gives

\[
(X+Y)^2=\frac{A-B}{\omega}=\sqrt{\frac{A-B}{A+B}} .
\]

At strength \(\lambda\), \(A_S=\Delta+\lambda(2K-J)\) and \(B_S=\lambda K\), so

\[
E_c=K\int_0^1\left[\sqrt{\frac{\Delta-\lambda(J-K)}{\Delta+\lambda(3K-J)}}-1\right]d\lambda .
\]

For small \(\lambda\) the bracket is \(-\lambda K/\Delta\), which again integrates to the MP2 energy. Numerator and denominator are linear in \(\lambda\). They start at \(\Delta=D+(J-K)\), which is positive when \(D>0\) because \(2(J-K)=\iint[g(1)u(2)-u(1)g(2)]^2/r_{12}\ge0\), and end at \(D\) and \(D+2K\), so both remain positive when \(D>0\), and the energy is real on either side of \(R^*\).

Evaluating the integral by numerical quadrature gives, in hartree:

| \(R\) (bohr) | your formula | singlet-only | full CI |
|---|---|---|---|
| 1.4 | −0.0260 | −0.0149 | −0.0206 |
| 2.0 | −0.0730 | −0.0250 | −0.0393 |
| \(R^*\) (2.1797) | −0.1639 | −0.0288 | −0.0473 |
| 3.0 | not real | −0.0507 | −0.0999 |

Real does not mean accurate: at 3.0 bohr the singlet-only energy recovers about half of the full-CI correlation energy. It still rests on the unstable RHF reference.

**A trap at long bond lengths**

In the last row of the frequency table \(|\omega_T|\) is small again. This is not a return to stability, because \(M\) is more negative than before. When the atomic functions no longer overlap, \(gg\) and \(uu\) both become \(\tfrac12(aa+bb)\), and \(gu\) becomes \(\tfrac12(aa-bb)\). Then \(h_u-h_g\to0\) and \(J-J_{gg}\to0\), so \(D\to0\), while

\[
2K\to U-V,\qquad U=(aa|aa),\quad V=(bb|aa)\approx1/R .
\]

Thus \(\omega_S^2\approx D(U-V)\) and \(\omega_T^2\approx-D(U-V)\). Both moduli vanish because the common factor \(D\) does. Look at the sign of \(M\), not at the size of \(|\omega_T|\).

The singlet root, though real, is also wrong in this limit. In this basis the singlet and triplet states with one electron in each orbital have energies \(h_g+h_u+J\pm K+1/R\), so the singlet lies \(2K\) above the triplet. At 3.0 bohr \(2K=D-M=0.470\) hartree, which puts the full-CI singlet excitation at \(0.084+0.470=0.55\) hartree, against \(\omega_S=0.39\). As \(R\) grows this excitation energy stays at or above \(2K\to U-V\), whereas \(\omega_S\) goes to zero.

So your "not a number" is no bug. In STO-3G your formula has a real value up to \(R^*\approx2.18\) bohr, and beyond that length the RHF state on which it is built is no longer a minimum.
